# Why the erase threshold of a charge-trap memory cell saturates: a numerical check

```python
"""Erase saturation of a charge-trap memory cell.

Result under test: at fixed erase bias, and with trapped holes assumed unable
to escape to the gate, the net trapped charge sigma obeys
    d sigma/dt = J_hole + J_removal - J_gate,
where positive sigma weakens the tunnel-oxide field and strengthens the
blocking-oxide field. The two sides balance at one attracting sigma, so the
threshold shift stops there.
Atomic units inside: g = 4 pi sigma, D = kappa * field, S1 and S2 = sums of
thickness/kappa on the channel and gate sides of the charge sheet.
Fields are positive from channel to gate; V is the voltage across the stack.
Material parameters are rough typical values.
At large positive sigma, escape of holes from shallow enough traps through the
blocking oxide can exceed gate electron injection and stop the erase earlier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy in eV"][0]
TIME = const.physical_constants["atomic unit of time"][0]
NM = 1e-9 / BOHR
EV = 1 / HARTREE
MVCM = 1e8 * BOHR / HARTREE
CHARGE = const.e / BOHR**2 * 100            # uC/cm2 per atomic unit
CURRENT = const.e / TIME / BOHR**2 * 1e-4   # A/cm2 per atomic unit

K_OX, K_NIT = 3.9, 7.5
T_TUN, T_NIT, T_BLK = 2.5 * NM, 6.0 * NM, 8.0 * NM
MID = T_NIT / 2
M_E_OX, M_H_OX, M_NIT = 0.42, 0.40, 0.40
HOLE_OX, HOLE_NIT = 4.6 * EV, 1.8 * EV      # hole barriers seen from silicon
TRAP, STEP_C = 1.7 * EV, 1.05 * EV          # trap depth, oxide/nitride step
ATTEMPT = 1e13                            # 1/s
AFFINITY, W_BODY = 0.9, 5.0                # eV
WORK = {"n+ poly": 4.05, "Ir": 5.3}        # eV
TEMP = 300.0
KT = const.k * TEMP / const.e * EV

nodes, weights = np.polynomial.legendre.leggauss(80)
EPS = 2 * EV * (nodes + 1)                  # energy below the Fermi level
WEIGHT = 2 * EV * weights


def action(barrier, field, length, mass):
    """Twice the integral of the decay constant over a linear barrier."""
    start = np.maximum(barrier, 0)**1.5
    end = np.maximum(barrier - field * length, 0)**1.5
    return 4 * np.sqrt(2 * mass) / (3 * field) * (start - end)


def hole_action(d_tun, eps):
    f_ox, f_nit = d_tun / K_OX, d_tun / K_NIT
    return (action(HOLE_OX + eps, f_ox, T_TUN, M_H_OX)
            + action(HOLE_NIT + eps - f_ox * T_TUN, f_nit, np.inf, M_NIT))


def trap_action(d_tun, depth):
    f_ox, f_nit = d_tun / K_OX, d_tun / K_NIT
    return (action(TRAP, f_nit, depth, M_NIT)
            + action(TRAP + STEP_C - f_nit * depth, f_ox, T_TUN, M_E_OX))


def gate_barrier(gate):
    return (WORK[gate] - AFFINITY) * EV


def gate_action(d_blk, eps, gate):
    return action(gate_barrier(gate) + eps, d_blk / K_OX, T_BLK, M_E_OX)


def supply(actions):
    return np.sum(WEIGHT * EPS * np.exp(-actions)) / (2 * np.pi**2)


def channel_parts(d_tun, g, depth=MID):
    d_tun = max(d_tun, 1e-5)
    electrons = max(-g, 0) / (4 * np.pi)
    removal = electrons * ATTEMPT * TIME * np.exp(-trap_action(d_tun, depth))
    return supply(hole_action(d_tun, EPS)), removal


def gate_current(d_blk, gate):
    return supply(gate_action(max(d_blk, 1e-5), EPS, gate))


def elastances(depth=MID):
    return (T_TUN / K_OX + depth / K_NIT,
            (T_NIT - depth) / K_NIT + T_BLK / K_OX)


def displacements(volt, g, depth=MID):
    s1, s2 = elastances(depth)
    return (volt - g * s2) / (s1 + s2), (volt + g * s1) / (s1 + s2)


def stack_voltage(gate, v_gate):
    return (-v_gate + WORK[gate] - W_BODY) * EV


def balance(gate, volt, depth=MID, gate_factor=1.0, hole_factor=1.0):
    s1, s2 = elastances(depth)

    def mismatch(g):
        d_tun, d_blk = displacements(volt, g, depth)
        hole, removal = channel_parts(d_tun, g, depth)
        return (np.log(hole_factor * hole + removal)
                - np.log(gate_factor * gate_current(d_blk, gate)))
    return brentq(mismatch, -0.9 * volt / s1, 0.9 * volt / s2, xtol=1e-15)


def shift(g, depth=MID):
    return -g * elastances(depth)[1] / EV


def erase_curve(gate, volt, g_start, times, gate_factor=1.0):
    """Integrate the charge balance; times in s, returns g at those times."""
    def rate(_, y):
        g = 4 * np.pi * y[0] / CHARGE
        d_tun, d_blk = displacements(volt, g)
        net = sum(channel_parts(d_tun, g))
        net -= gate_factor * gate_current(d_blk, gate)
        return [net * CHARGE / TIME]
    run = solve_ivp(rate, (0, times[-1]), [g_start * CHARGE / (4 * np.pi)],
                    method="BDF", t_eval=times, rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[0] * 4 * np.pi / CHARGE


def exits_before_sheet(d_tun):
    left = HOLE_NIT - d_tun / K_OX * T_TUN
    return left <= d_tun / K_NIT * MID


# Electrostatics against a discretized Poisson equation with a charged node.
h = 0.1 * NM
kappa = np.array([K_OX] * 25 + [K_NIT] * 60 + [K_OX] * 80)
sheet_node = 25 + 30


def poisson(volt, g):
    n = len(kappa) + 1
    matrix, rhs = np.eye(n), np.zeros(n)
    rhs[-1] = -volt
    for i in range(1, n - 1):
        matrix[i, i - 1:i + 2] = [-kappa[i - 1] / h,
                                 (kappa[i - 1] + kappa[i]) / h, -kappa[i] / h]
    rhs[sheet_node] = g
    pot = np.linalg.solve(matrix, rhs)
    disp = -kappa * np.diff(pot) / h
    return disp[0], disp[-1]


g_test = 4 * np.pi * 0.8 / CHARGE
assert np.allclose(poisson(13 * EV, g_test),
                   displacements(13 * EV, g_test), rtol=1e-8)
d_zero, d_one = poisson(0, g_test)[0], poisson(EV, g_test)[0]
v_needed = -d_zero / (d_one - d_zero)       # stack voltage with no channel field
assert np.isclose(-v_needed, shift(g_test), rtol=1e-7)

# Closed-form actions against quadrature of the barrier profile.
d_low, d_high = 6 * MVCM * K_OX, 10 * MVCM * K_OX
x = np.linspace(0, T_TUN, 100001)
xn = np.linspace(0, 5 * NM, 100001)
root = lambda b, m: 2 * np.sqrt(2 * m * np.maximum(b, 0))
direct = trapezoid(root(HOLE_OX - d_low / K_OX * x, M_H_OX), x)
direct += trapezoid(root(HOLE_NIT - d_low / K_OX * T_TUN
                         - d_low / K_NIT * xn, M_NIT), xn)
assert np.isclose(direct, hole_action(d_low, 0), rtol=1e-5)
xn = np.linspace(0, MID, 100001)
direct = trapezoid(root(TRAP - d_high / K_NIT * xn, M_NIT), xn)
direct += trapezoid(root(TRAP + STEP_C - d_high / K_NIT * MID
                         - d_high / K_OX * x, M_E_OX), x)
assert np.isclose(direct, trap_action(d_high, MID), rtol=1e-5)

# Supply integral against a momentum-space sum, then the triangular limit.
fermi = 8 * EV
kx = np.linspace(np.sqrt(2 * (fermi - 4 * EV)), np.sqrt(2 * fermi), 4001)
area = []
for k in kx:
    k_side = np.linspace(0, np.sqrt(max(2 * fermi - k * k, 0)), 51)
    area.append(trapezoid(2 * np.pi * k_side, k_side))
trans = np.exp(-gate_action(d_high, fermi - kx**2 / 2, "Ir"))
j_sum = 2 / (2 * np.pi)**3 * trapezoid(kx * np.array(area) * trans, kx)
assert np.isclose(j_sum, gate_current(d_high, "Ir"), rtol=1e-3)
fn_ratio = {}
for gate in WORK:
    phi, field = gate_barrier(gate), d_high / K_OX
    a0 = 4 * np.sqrt(2 * M_E_OX) * phi**1.5 / (3 * field)
    j_fn = field**2 / (16 * np.pi**2 * M_E_OX * phi) * np.exp(-a0)
    fn_ratio[gate] = gate_current(d_high, gate) / j_fn
    # next correction is of order 2/a0**2, below 0.01 here
    assert abs(fn_ratio[gate] - 1 + 1 / a0) < 0.01

print("tunnel oxide, nitride, blocking oxide (nm): %.1f %.1f %.1f"
      % (T_TUN / NM, T_NIT / NM, T_BLK / NM))
print("kappa oxide, nitride: %.1f %.1f; sheet depth (nm): %.1f"
      % (K_OX, K_NIT, MID / NM))
print("hole barrier oxide, nitride (eV): %.2f %.2f"
      % (HOLE_OX / EV, HOLE_NIT / EV))
print("trap depth, oxide/nitride step (eV): %.2f %.2f"
      % (TRAP / EV, STEP_C / EV))
print("masses e oxide, h oxide, nitride (m_e): %.2f %.2f %.2f"
      % (M_E_OX, M_H_OX, M_NIT))
print("attempt rate (1/s): %.1e; temperature (K): %.0f" % (ATTEMPT, TEMP))
print("oxide affinity, body work function (eV): %.2f %.2f"
      % (AFFINITY, W_BODY))

V_GATE, START = -14.0, 3.0
s1, s2 = elastances()
s = s1 + s2
print("gate voltage (V): %.1f; starting shift (V): %.1f" % (V_GATE, START))
print("S1/S, S2/S: %.4f %.4f" % (s1 / s, s2 / s))
times = np.array([1e-5, 1e-3, 1e-1, 1.0, 10.0])
print("times of erase curves (s):", " ".join("%.0e" % t for t in times))
final, final_fields = {}, {}

for gate in WORK:
    volt = stack_voltage(gate, V_GATE)
    g_sat = balance(gate, volt)
    d_tun, d_blk = displacements(volt, g_sat)
    assert exits_before_sheet(d_tun)
    hole, removal = channel_parts(d_tun, g_sat)
    j_sat = gate_current(d_blk, gate)
    final[gate], final_fields[gate] = g_sat, (d_tun, d_blk)

    # Channel supply falls and gate supply rises with trapped charge.
    g_grid = np.linspace(-0.4 * volt / s1, 0.8 * volt / s2, 60)
    pairs = [displacements(volt, g) for g in g_grid]
    j_ch = [sum(channel_parts(p[0], g)) for p, g in zip(pairs, g_grid)]
    j_gt = [gate_current(p[1], gate) for p in pairs]
    assert np.all(np.diff(j_ch) < 0) and np.all(np.diff(j_gt) > 0)

    # Logarithmic slopes, relaxation time and voltage response.
    dd, dg = 1e-4 * d_tun, 1e-4 * abs(g_sat)
    log_ch = lambda d, g: np.log(sum(channel_parts(d, g)))
    s_t = (log_ch(d_tun + dd, g_sat) - log_ch(d_tun - dd, g_sat)) / (2 * dd)
    u = -(log_ch(d_tun, g_sat + dg) - log_ch(d_tun, g_sat - dg)) / (2 * dg)
    s_b = np.log(gate_current(d_blk + dd, gate)
                 / gate_current(d_blk - dd, gate)) / (2 * dd)
    stiffness = s_t * s2 + s_b * s1 + u * s
    tau = TIME * s / (4 * np.pi * j_sat * stiffness)
    slope = -s2 * (s_t - s_b) / stiffness
    dv = 0.01 * EV
    slope_fd = (shift(balance(gate, volt + dv))
                - shift(balance(gate, volt - dv))) / 0.02
    assert np.isclose(slope, slope_fd, rtol=0.01, atol=1e-4)
    nudge = 4 * np.pi * 2e-4 / CHARGE
    left = erase_curve(gate, volt, g_sat + nudge, np.array([tau]))[0] - g_sat
    assert abs(left / nudge * np.e - 1) < 0.02

    # Programmed, neutral and over-erased cells reach the same state.
    for begin in (START, 0.0, -7.0):
        end = erase_curve(gate, volt, -begin * EV / s2,
                          np.array([40 * tau]))[0]
        assert abs(shift(end) - shift(g_sat)) < 1e-3

    g_start = -START * EV / s2
    curve = shift(erase_curve(gate, volt, g_start, times))
    begin_fields = [d / K_OX / MVCM for d in displacements(volt, g_start)]
    sigma = g_sat * CHARGE / (4 * np.pi)
    print("[%s] work function, gate barrier (eV): %.2f %.2f"
          % (gate, WORK[gate], gate_barrier(gate) / EV))
    print("  stack voltage (V): %.2f" % (volt / EV))
    print("  start fields tunnel, blocking (MV/cm): %.2f %.2f"
          % tuple(begin_fields))
    print("  shifts on erase curve (V):", " ".join("%.3f" % v for v in curve))
    print("  saturated shift (V): %.3f; charge (uC/cm2): %.3f"
          % (shift(g_sat), sigma))
    print("  final fields tunnel, blocking (MV/cm): %.2f %.2f"
          % (d_tun / K_OX / MVCM, d_blk / K_OX / MVCM))
    print("  hole, removal, gate currents (A/cm2): %.2e %.2e %.2e"
          % (hole * CURRENT, removal * CURRENT, j_sat * CURRENT))
    print("  log slopes channel, gate (cm/MV): %.3f %.3f"
          % (s_t * K_OX * MVCM, s_b * K_OX * MVCM))
    print("  relaxation time (s): %.2e; d shift/d|V_G| (V/V): %.3f"
          % (tau, slope))
    print("  mean trapped density (1e19 cm-3): %.2f"
          % (abs(sigma) * 1e-6 / const.e / (T_NIT / NM * 1e-7) / 1e19))
    print("  supply integral / Fowler-Nordheim at 10 MV/cm: %.4f"
          % fn_ratio[gate])

assert final["n+ poly"] < 0 < final["Ir"]

# With gate injection removed, and trapped holes unable to escape in this
# model, the threshold keeps creeping down over the times computed.
volt = stack_voltage("n+ poly", V_GATE)
g_start = -START * EV / s2
g_blocked = erase_curve("n+ poly", volt, g_start, times, 0.0)
blocked = shift(g_blocked)
normal = shift(erase_curve("n+ poly", volt, g_start, times))
assert exits_before_sheet(displacements(volt, g_blocked[-1])[0])
assert np.all(np.diff(blocked[2:]) < -0.1) and blocked[-1] > -volt / EV
assert abs(normal[-1] - normal[-2]) < 1e-3
print("n+ poly, gate injection off, shifts (V):",
      " ".join("%.3f" % v for v in blocked))

# A larger erase voltage can leave a higher final threshold.
weak = {}
for gate in WORK:
    v_weak = stack_voltage(gate, -12.0)
    g_weak = balance(gate, v_weak)
    assert exits_before_sheet(displacements(v_weak, g_weak)[0])
    weak[gate] = shift(g_weak)
assert weak["n+ poly"] < 0 < shift(final["n+ poly"])
print("saturated shift at -12 V, n+ poly and Ir (V): %.3f %.3f"
      % (weak["n+ poly"], weak["Ir"]))

# Size of some neglected effects (hole escape to the gate is not among them):
# change of the saturated shift.
energy = np.linspace(-4 * EV, 1.2 * EV, 8001)
thermal_supply = KT * np.logaddexp(0, -energy / KT) / (2 * np.pi**2)
effects = {}
for gate in WORK:
    volt, g_sat = stack_voltage(gate, V_GATE), final[gate]
    d_tun, d_blk = final_fields[gate]
    hot_gate = trapezoid(thermal_supply * np.exp(
        -gate_action(d_blk, -energy, gate)), energy) / gate_current(d_blk, gate)
    hot_hole = trapezoid(thermal_supply * np.exp(
        -hole_action(d_tun, -energy)), energy) / channel_parts(d_tun, g_sat)[0]
    x = np.linspace(1e-3 * NM, T_BLK, 100001)
    profile = gate_barrier(gate) - d_blk / K_OX * x - 1 / (4 * 2.1 * x)
    image = np.exp(gate_action(d_blk, 0, gate)
                   - trapezoid(root(profile, M_E_OX), x))
    # Boltzmann accumulation in silicon, 1e17 acceptors per cm3
    acceptors = 1e23 * BOHR**3
    bend = 2 * KT * np.log(d_tun / np.sqrt(8 * np.pi * 11.7 * KT * acceptors))
    cases = {
        "300 K supply": balance(gate, volt, gate_factor=hot_gate,
                                hole_factor=hot_hole),
        "image force at gate": balance(gate, volt, gate_factor=image),
        "accumulation bending": balance(gate, volt - bend),
        "hole supply x10": balance(gate, volt, hole_factor=10),
        "half gate capture": balance(gate, volt, gate_factor=0.5)}
    effects[gate] = {k: shift(v) - shift(g_sat) for k, v in cases.items()}
    for depth in (2.0, 4.0):
        moved = balance(gate, volt, depth=depth * NM)
        effects[gate]["sheet depth %.0f nm" % depth] = (
            shift(moved, depth * NM) - shift(g_sat))
    if gate == "n+ poly":
        lowering = 2 * np.sqrt(d_tun / K_NIT / 4.0)   # Poole-Frenkel
        thermal_rate = ATTEMPT * np.exp(-max(TRAP - lowering, 0) / KT)
        tunnel_rate = ATTEMPT * np.exp(-trap_action(d_tun, MID))
print("changes of saturated shift, n+ poly and Ir (V):")
for name in effects["Ir"]:
    print("  %s: %+.3f %+.3f"
          % (name, effects["n+ poly"][name], effects["Ir"][name]))
print("n+ poly trap emission, tunnel and thermal (1/s): %.2e %.2e"
      % (tunnel_rate, thermal_rate))
ROUGH_BREAKDOWN = 10.0
print("blocking field / rough %.0f MV/cm breakdown: %.2f %.2f"
      % ((ROUGH_BREAKDOWN,) + tuple(final_fields[k][1] / K_OX / MVCM
                                    / ROUGH_BREAKDOWN for k in WORK)))
print("checks complete")
```

It prints:

```
tunnel oxide, nitride, blocking oxide (nm): 2.5 6.0 8.0
kappa oxide, nitride: 3.9 7.5; sheet depth (nm): 3.0
hole barrier oxide, nitride (eV): 4.60 1.80
trap depth, oxide/nitride step (eV): 1.70 1.05
masses e oxide, h oxide, nitride (m_e): 0.42 0.40 0.40
attempt rate (1/s): 1.0e+13; temperature (K): 300
oxide affinity, body work function (eV): 0.90 5.00
gate voltage (V): -14.0; starting shift (V): 3.0
S1/S, S2/S: 0.2981 0.7019
times of erase curves (s): 1e-05 1e-03 1e-01 1e+00 1e+01
[n+ poly] work function, gate barrier (eV): 4.05 3.15
  stack voltage (V): 13.05
  start fields tunnel, blocking (MV/cm): 11.78 8.65
  shifts on erase curve (V): 2.262 0.769 0.735 0.735 0.735
  saturated shift (V): 0.735; charge (uC/cm2): -0.265
  final fields tunnel, blocking (MV/cm): 10.12 9.35
  hole, removal, gate currents (A/cm2): 1.32e-04 1.84e-04 3.16e-04
  log slopes channel, gate (cm/MV): 1.878 3.040
  relaxation time (s): 3.66e-04; d shift/d|V_G| (V/V): 0.274
  mean trapped density (1e19 cm-3): 0.28
  supply integral / Fowler-Nordheim at 10 MV/cm: 0.9627
[Ir] work function, gate barrier (eV): 5.30 4.40
  stack voltage (V): 14.30
  start fields tunnel, blocking (MV/cm): 12.70 9.56
  shifts on erase curve (V): 1.352 -0.201 -4.875 -5.635 -5.645
  saturated shift (V): -5.645; charge (uC/cm2): 2.039
  final fields tunnel, blocking (MV/cm): 6.35 12.26
  hole, removal, gate currents (A/cm2): 4.09e-07 0.00e+00 4.09e-07
  log slopes channel, gate (cm/MV): 3.755 2.879
  relaxation time (s): 2.42e-01; d shift/d|V_G| (V/V): -0.176
  mean trapped density (1e19 cm-3): 2.12
  supply integral / Fowler-Nordheim at 10 MV/cm: 0.9767
n+ poly, gate injection off, shifts (V): 2.261 0.416 -3.656 -4.773 -5.500
saturated shift at -12 V, n+ poly and Ir (V): -0.772 -5.133
changes of saturated shift, n+ poly and Ir (V):
  300 K supply: +0.057 -0.025
  image force at gate: +0.763 +0.673
  accumulation bending: -0.083 +0.042
  hole supply x10: -0.999 -0.583
  half gate capture: -0.232 -0.185
  sheet depth 2 nm: +0.101 -0.246
  sheet depth 4 nm: -0.490 +0.261
n+ poly trap emission, tunnel and thermal (1/s): 6.93e+02 1.16e-01
blocking field / rough 10 MV/cm breakdown: 0.94 1.23
checks complete
```
